# Grain-boundary resistance from Landauer transport, and when it adds: test program

```python
"""
Result under test: the specific resistance of a grain boundary is
    gamma = A*(h/2e^2)*[1/S - (1/M_left + 1/M_right)/2],
S = summed transmission probability, M = number of modes per spin, A = area.
It adds in series when the metal around the boundary mixes all modes.
For equal grains gamma = ideal*(1-Tbar)/Tbar, with Tbar = S/M and
ideal = A*h/(2e^2 M), the resistance-area product of a perfect crystal.
Model boundary: delta barrier, T(c) = c^2/(c^2+a^2), c = cos(angle to normal),
a = m*strength/(hbar^2 kF).  The Boltzmann equation with isotropic bulk
scattering measures the error made when the modes are not fully mixed.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm

# ---------- inputs of the example (rough regime of tungsten lines) ----------
kF = 12.0            # Fermi wave number, 1/nm
mfp = 16.0           # bulk mean free path, nm
grain = 20.0         # grain length, nm
strength = 0.4       # barrier strength, eV nm
temperature = 300.0  # K
core_width = 0.2     # width of a non-delta barrier, nm
box = 60.0           # side of periodic cross-section, nm
mode_ratio = 0.95    # modes of second grain / modes of first grain
current_density = 10.0  # MA/cm^2

hbar2_over_m = const.hbar**2 / const.m_e / const.e * 1e18   # eV nm^2
G0 = 2 * const.e**2 / const.h                               # siemens
fermi_energy = hbar2_over_m * kF**2 / 2                     # eV
kappa = strength / hbar2_over_m                             # 1/nm
a = kappa / kF
TO_PICO_OHM_CM2 = 1e16    # ohm m^2 -> 1e-12 ohm cm^2
TO_MICRO_OHM_CM = 1e8     # ohm m -> micro-ohm cm


def delta_transmission(c):
    return c**2 / (c**2 + a**2)


def mean_transmission(a_squared):
    return 1 - a_squared * np.log(1 + 1 / a_squared)


def excess(tbar):
    """Subtracted resistance in units of the ideal resistance."""
    return 1 / tbar - 1


ideal = 4 * np.pi / (G0 * (kF * 1e9)**2)     # ohm m^2
tbar = mean_transmission(a**2)
ratio = excess(tbar)
gamma = ideal * ratio

# ---------- flux average and explicit transverse modes ----------
tbar_quad = quad(lambda c: 2 * c * delta_transmission(c), 0, 1)[0]
assert abs(tbar_quad - tbar) < 1e-9

nmax = int(kF * box / (2 * np.pi)) + 1
n = np.arange(-nmax, nmax + 1)
k_par2 = (2 * np.pi / box)**2 * (n[:, None]**2 + n[None, :]**2)
c_modes = np.sqrt(1 - k_par2[k_par2 < kF**2] / kF**2)
mode_count = c_modes.size
area = (box * 1e-9)**2
ideal_box = area / (G0 * mode_count)
two_terminal_box = area / (G0 * delta_transmission(c_modes).sum())
gamma_box = two_terminal_box - ideal_box
assert abs(ideal_box / ideal - 1) < 5e-3
assert abs(gamma_box / gamma - 1) < 1e-2

# ---------- barrier transmission from the Schroedinger equation ----------
nodes, weights = np.polynomial.legendre.leggauss(40)
nodes, weights = (nodes + 1) / 2, weights / 2


def barrier_transmission(c, width):
    """Rectangular barrier of area 'strength'; match waves at both faces."""
    k = kF * c
    curvature = 2 * (strength / width) / hbar2_over_m - k**2
    M = expm(np.array([[0.0, 1.0], [curvature, 0.0]]) * width)
    incoming, reflected = np.array([1, 1j * k]), np.array([1, -1j * k])
    system = np.column_stack([M @ reflected, -incoming])
    return abs(np.linalg.solve(system, -M @ incoming)[1])**2


def barrier_mean(width):
    T = np.array([barrier_transmission(c, width) for c in nodes])
    return np.sum(2 * weights * nodes * T)


assert abs(barrier_mean(1e-4) - tbar) < 1e-3   # narrow barrier -> delta
ratio_wide = excess(barrier_mean(core_width))

# ---------- series law from explicit probability matrices ----------
# A section is (t, r, t_back, r_back): from the left and from the right.


def join(first, second):
    t1, r1, b1, q1 = first
    t2, r2, b2, q2 = second
    middle = np.linalg.inv(np.eye(len(q1)) - q1 @ r2)
    back = np.linalg.inv(np.eye(len(q1)) - r2 @ q1)
    return (t2 @ middle @ t1, r1 + b1 @ r2 @ middle @ t1,
            b1 @ back @ b2, q2 + t2 @ middle @ q1 @ b2)


def mixing_slab(modes, t):
    forward = np.full((modes, modes), t / modes)
    backward = np.full((modes, modes), (1 - t) / modes)
    return forward, backward, forward, backward


def resistance(section):
    return 1 / section[0].sum()      # in units h/2e^2


rng = np.random.default_rng(5)
ML, MR = 7, 5
raw = rng.normal(size=(12, 12)) + 1j * rng.normal(size=(12, 12))
P = abs(np.linalg.qr(raw)[0])**2
boundary = (P[ML:, :ML], P[:ML, :ML], P[:ML, ML:], P[ML:, ML:])
left_wire = join(mixing_slab(ML, 0.6), mixing_slab(ML, 0.3))
right_wire = join(mixing_slab(MR, 0.5), mixing_slab(MR, 0.8))
whole = join(join(left_wire, boundary), right_wire)
half_contacts = (1 / ML + 1 / MR) / 2
added = (resistance(whole) - (resistance(left_wire) - 1 / ML)
         - (resistance(right_wire) - 1 / MR) - half_contacts)
subtracted = resistance(boundary) - half_contacts
assert abs(added - subtracted) < 1e-10

M = 200
T_modes = delta_transmission(np.sqrt((np.arange(M) + 0.5) / M))
T_diag, R_diag = np.diag(T_modes), np.diag(1 - T_modes)
specular = (T_diag, R_diag, T_diag, R_diag)
single = M * resistance(specular) - 1
mixed_pair = M * resistance(join(join(specular, mixing_slab(M, 1.0)),
                                 specular)) - 1
unmixed_pair = M * resistance(join(specular, specular)) - 1
assert abs(mixed_pair - 2 * single) < 1e-9
assert unmixed_pair < 0.97 * mixed_pair
pair_incoherent = excess(mean_transmission(2 * a**2))  # from T/(2-T)
assert abs(unmixed_pair / pair_incoherent - 1) < 5e-3

# coherent pair: amplitudes with the phase of a ballistic grain
c = (np.arange(200000) + 0.5) / 200000
t_amp = 1 / (1 + 1j * a / c)
r_amp = t_amp - 1
pair_T = abs(t_amp**2 / (1 - r_amp**2 * np.exp(2j * kF * c * grain)))**2
pair_coherent = excess(np.mean(2 * c * pair_T))
assert abs(pair_coherent / pair_incoherent - 1) < 0.03

# ---------- Boltzmann equation: row of boundaries in a scattering metal -----


def boltzmann_excess(transmission, spacing, order=40):
    """Excess per boundary in units of ideal; spacing in mean free paths."""
    x, w = np.polynomial.legendre.leggauss(order)
    mu, w = (x + 1) / 2, w / 2
    v = np.sqrt(w) / mu
    eigenvalues = np.linalg.eigvalsh(np.diag(1 / mu**2) - np.outer(v, v))
    nu = 1 / np.sqrt(eigenvalues[1:])      # the lowest one is the bulk mode
    plus, minus = nu / (nu + mu[:, None]), nu / (nu - mu[:, None])
    decay = np.exp(-spacing / nu)
    T = transmission(mu)
    forward, backward = plus - minus * decay, minus - plus * decay
    matrix = np.column_stack([T, -(backward + (2*T - 1)[:, None] * forward)])
    step = np.linalg.solve(matrix, 2 * mu * (1 - T))[0]
    return 0.75 * step


hopf = 6 / np.pi**2 + quad(
    lambda x: 3 / x**2 - 1 / (1 - x / np.tan(x)), 0, np.pi / 2)[0] / np.pi
half_open = boltzmann_excess(lambda mu: 0.5 + 0 * mu, 60.0)
assert abs(half_open - 1.5 * hopf) < 5e-4
dense = boltzmann_excess(delta_transmission, 1e-4)
assert abs(dense / (2 * a**2) - 1) < 5e-3
isolated = boltzmann_excess(delta_transmission, 60.0)
in_line = boltzmann_excess(delta_transmission, grain / mfp)
assert abs(isolated - boltzmann_excess(delta_transmission, 60.0, 64)) < 5e-4
assert abs(in_line - boltzmann_excess(delta_transmission, grain/mfp, 64)) < 5e-4

# ---------- bulk resistivity: Drude formula against ideal resistance --------
density = (kF * 1e9)**3 / (3 * np.pi**2)
relaxation_time = mfp * 1e-9 * const.m_e / (const.hbar * kF * 1e9)
rho_bulk = const.m_e / (density * const.e**2 * relaxation_time)
assert abs(rho_bulk * mfp * 1e-9 / (0.75 * ideal) - 1) < 1e-9
rho_boundary = gamma / (grain * 1e-9)
rho_spurious = ideal / (grain * 1e-9)

# ---------- other neglected effects ----------
kT = const.k * temperature / const.e
y = np.linspace(-35, 35, 7001)
thermal_weight = 1 / (4 * np.cosh(y / 2)**2)
thermal_weight /= thermal_weight.sum()
energy = fermi_energy + kT * y
transmitted = energy * mean_transmission(a**2 * fermi_energy / energy)
ratio_thermal = (fermi_energy / np.sum(thermal_weight * transmitted)
                 - fermi_energy / np.sum(thermal_weight * energy))
mismatch_error = 0.5 * (1 / mode_ratio - 1) / ratio
drop_mV = gamma * current_density * 1e10 * 1e3


def percent(value, reference):
    return 100 * (value / reference - 1)


U = TO_PICO_OHM_CM2
V = TO_MICRO_OHM_CM
print("INPUTS (rough tungsten regime)")
print(f"Fermi wave number: {kF:.1f} 1/nm")
print(f"bulk mean free path: {mfp:.1f} nm")
print(f"grain length: {grain:.1f} nm")
print(f"barrier strength: {strength:.2f} eV nm")
print("BOUNDARY")
print(f"Fermi energy (free mass): {fermi_energy:.3f} eV")
print(f"barrier parameter a: {a:.4f}")
print(f"mean transmission Tbar: {tbar:.4f}")
print(f"transmission at normal incidence: {delta_transmission(1.0):.4f}")
print(f"ideal resistance x area: {ideal*U:.3f} e-12 ohm cm^2")
print(f"two-terminal resistance x area: {ideal/tbar*U:.3f} e-12 ohm cm^2")
print(f"gamma by subtraction: {gamma*U:.3f} e-12 ohm cm^2")
print(f"gamma by subtraction: {gamma:.3e} ohm m^2")
print(f"gamma / ideal: {ratio:.4f}")
print(f"BOX of side {box:.0f} nm: modes per spin {mode_count}")
print(f"box ideal resistance x area: {ideal_box*U:.3f} e-12 ohm cm^2")
print(f"box gamma: {gamma_box*U:.3f} e-12 ohm cm^2")
print("RESISTIVITY")
print(f"bulk: {rho_bulk*V:.3f} micro-ohm cm")
print(f"boundary part gamma/D: {rho_boundary*V:.3f} micro-ohm cm")
print(f"bulk + boundary: {(rho_bulk+rho_boundary)*V:.3f} micro-ohm cm")
print(f"spurious part if not subtracted: {rho_spurious*V:.3f} micro-ohm cm")
print(f"total if not subtracted: "
      f"{(rho_bulk+rho_boundary+rho_spurious)*V:.3f} micro-ohm cm")
print("SERIES TEST, random boundary, 7 and 5 modes (units h/2e^2)")
print(f"excess in wire: {added:.6f}; by subtraction: {subtracted:.6f}")
print("TWO BOUNDARIES, excess / ideal")
print(f"twice the single value: {2*ratio:.4f}")
print(f"ballistic grain, incoherent: {pair_incoherent:.4f} "
      f"({percent(pair_incoherent, 2*ratio):+.1f} %)")
print(f"ballistic grain, coherent: {pair_coherent:.4f} "
      f"({percent(pair_coherent, 2*ratio):+.1f} %)")
print("BOLTZMANN, gamma / ideal")
print(f"Hopf constant: {hopf:.5f}")
print(f"uniform T=1/2, isolated: {half_open:.4f} (subtraction "
      f"{excess(0.5):.4f})")
print(f"delta barrier, isolated: {isolated:.4f}; subtraction is off by "
      f"{percent(ratio, isolated):+.1f} %")
print(f"delta barrier, grains of length D: {in_line:.4f}; subtraction is "
      f"off by {percent(ratio, in_line):+.1f} %")
print(f"delta barrier, dense limit: {dense:.4f}; 2a^2 = {2*a**2:.4f}")
print(f"gamma from Boltzmann at length D: {in_line*ideal*U:.3f} "
      "e-12 ohm cm^2")
print(f"bulk + boundary from Boltzmann: "
      f"{(rho_bulk+in_line*rho_spurious)*V:.3f} micro-ohm cm")
print("OTHER NEGLECTED EFFECTS")
print(f"barrier {core_width:.1f} nm wide, same area: gamma changes by "
      f"{percent(ratio_wide, ratio):+.1f} %")
print(f"thermal smearing at {temperature:.0f} K, fixed chemical potential: gamma changes by "
      f"{percent(ratio_thermal, ratio):+.4f} %")
print(f"modes of second grain {100*(1-mode_ratio):.0f} % fewer, first lead "
      f"only subtracted: error {100*mismatch_error:.1f} % of the gamma so obtained")
print(f"drop per boundary at {current_density:.0f} MA/cm^2: {drop_mV:.4f} mV")
print(f"kT/e at {temperature:.0f} K: {kT*1e3:.2f} mV")
print("no test failed")
```

Printed output:

```
INPUTS (rough tungsten regime)
Fermi wave number: 12.0 1/nm
bulk mean free path: 16.0 nm
grain length: 20.0 nm
barrier strength: 0.40 eV nm
BOUNDARY
Fermi energy (free mass): 5.486 eV
barrier parameter a: 0.4374
mean transmission Tbar: 0.6501
transmission at normal incidence: 0.8394
ideal resistance x area: 11.263 e-12 ohm cm^2
two-terminal resistance x area: 17.326 e-12 ohm cm^2
gamma by subtraction: 6.063 e-12 ohm cm^2
gamma by subtraction: 6.063e-16 ohm m^2
gamma / ideal: 0.5383
BOX of side 60 nm: modes per spin 41277
box ideal resistance x area: 11.256 e-12 ohm cm^2
box gamma: 6.070 e-12 ohm cm^2
RESISTIVITY
bulk: 5.280 micro-ohm cm
boundary part gamma/D: 3.032 micro-ohm cm
bulk + boundary: 8.311 micro-ohm cm
spurious part if not subtracted: 5.631 micro-ohm cm
total if not subtracted: 13.943 micro-ohm cm
SERIES TEST, random boundary, 7 and 5 modes (units h/2e^2)
excess in wire: 0.208624; by subtraction: 0.208624
TWO BOUNDARIES, excess / ideal
twice the single value: 1.0766
ballistic grain, incoherent: 0.9670 (-10.2 %)
ballistic grain, coherent: 0.9707 (-9.8 %)
BOLTZMANN, gamma / ideal
Hopf constant: 0.71045
uniform T=1/2, isolated: 1.0657 (subtraction 1.0000)
delta barrier, isolated: 0.4040; subtraction is off by +33.2 %
delta barrier, grains of length D: 0.4022; subtraction is off by +33.9 %
delta barrier, dense limit: 0.3827; 2a^2 = 0.3827
gamma from Boltzmann at length D: 4.529 e-12 ohm cm^2
bulk + boundary from Boltzmann: 7.544 micro-ohm cm
OTHER NEGLECTED EFFECTS
barrier 0.2 nm wide, same area: gamma changes by -12.1 %
thermal smearing at 300 K, fixed chemical potential: gamma changes by -0.0022 %
modes of second grain 5 % fewer, first lead only subtracted: error 4.9 % of the gamma so obtained
drop per boundary at 10 MA/cm^2: 0.0606 mV
kT/e at 300 K: 25.85 mV
no test failed
```
